# Doppler Width of the 811.5 nm Argon Line in Sputtering: verification in Python

```python
"""Doppler width of the argon 811.5 nm absorption line.
Result under test: D = sqrt(8 ln2 k T / m) / lambda, where
D = full width at half maximum in ordinary frequency,
T = gas temperature, m = atomic mass, lambda = rest wavelength.
The program also tests the inverse relation for T and sizes effects
left out of D: homogeneous width, optical depth, magnetic field,
mixed temperatures, electron recoil, isotope and wavelength choice.
Atomic data and chamber conditions marked rough are typical inputs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import voigt_profile
from sympy.physics.quantum.cg import CG

wavelength = 811.5e-9
temperature = 300.0
mass = 39.9624 * sc.atomic_mass
LN2 = np.log(2.0)


def doppler_width(T, m=mass, lam=wavelength):
    return np.sqrt(8 * LN2 * sc.k * T / m) / lam


def temperature_from_width(width):
    return mass * wavelength**2 * width**2 / (8 * sc.k * LN2)


def projected_density(u, T):
    """Density of the beam velocity u from the 3D speed distribution."""
    a = mass / (2 * sc.k * T)

    def integrand(v):
        speed_density = 4*np.pi*v**2*(a/np.pi)**1.5*np.exp(-a*v*v)
        return speed_density / (2 * v)

    top = 12 * np.sqrt(sc.k * T / mass)
    return quad(integrand, abs(u), top, epsabs=0, epsrel=1e-11)[0]


def width_from_speeds(T):
    """Half-height width using the relativistic Doppler relation."""
    s = np.sqrt(sc.k * T / mass)
    peak = projected_density(1e-9 * s, T)
    u = brentq(lambda x: projected_density(x, T) / peak - 0.5,
               0.1 * s, 4 * s)
    b = u / sc.c
    ratio = np.sqrt((1 + b) / (1 - b))
    return sc.c / wavelength * (ratio - 1 / ratio)


def full_width(profile):
    """Outermost half-height width of an even profile, x in GHz."""
    x = np.linspace(0, 5, 20001)
    y = profile(x)
    i = int(np.argmax(y))
    return 2 * brentq(lambda z: profile(z) / y[i] - 0.5, x[i], 5)


# Doppler width and its inverse
D = doppler_width(temperature)
D_speeds = width_from_speeds(temperature)
assert abs(D_speeds / D - 1) < 1e-8
assert abs(temperature_from_width(width_from_speeds(450.0))
           / 450.0 - 1) < 1e-7
sv = np.sqrt(sc.k * temperature / mass)
for q in (0.5, 1.0, 2.5):
    ratio = (projected_density(q * sv, temperature)
             / projected_density(1e-9 * sv, temperature))
    assert abs(ratio / np.exp(-q * q / 2) - 1) < 1e-8
D_GHz = D / 1e9
sigma = sv / wavelength / 1e9
width_error = 0.01
T_error = (temperature_from_width(D + width_error * 1e9)
           - temperature)
T_linear = 2 * temperature * width_error / D_GHz
assert abs(T_error / T_linear - 1) < 0.01


def gaussian(x, s=sigma):
    return np.exp(-0.5 * (x / s)**2)


# Homogeneous broadening: decay rate and pressure coefficient are rough
pressure_mTorr = 5.0
pressure = pressure_mTorr * 1e-3 * sc.torr
decay_rate = 3.3e7
pressure_coefficient = 20.0  # MHz full width per Torr
natural_MHz = decay_rate / (2 * np.pi) / 1e6
collision_MHz = pressure_coefficient * pressure_mTorr * 1e-3
lorentz = (natural_MHz + collision_MHz) / 1e3
voigt = full_width(lambda x: voigt_profile(x, sigma, lorentz / 2))
saturated = full_width(
    lambda x: voigt_profile(x, sigma, lorentz / np.sqrt(2)))
shift_grid = np.arange(-2.5, 2.5, 0.0002)
velocity_weights = gaussian(shift_grid)


def summed_lorentzians(x):
    g = lorentz / 2
    return np.sum(velocity_weights * g / ((x-shift_grid)**2 + g*g))


summed_peak = summed_lorentzians(0.0)
voigt_sum = 2 * brentq(
    lambda x: summed_lorentzians(x) / summed_peak - 0.5, 0.1, 1.0)
assert abs(voigt_sum / voigt - 1) < 1e-6

# Width of the absorbed fraction at finite optical depth
tau = 0.5
level = -np.log((1 + np.exp(-tau)) / 2) / tau
thick_formula = D_GHz * np.sqrt(np.log(1 / level) / LN2)
thick = full_width(lambda x: 1 - np.exp(-tau * gaussian(x)))
assert abs(thick / thick_formula - 1) < 1e-8

# Magnetic field along the beam, linearly polarised light
m_values = np.arange(-2, 3)
weights = (m_values + 3) * (m_values + 4) / 30
for m_low, weight in zip(m_values, weights):
    m_low = int(m_low)
    cg = CG(2, m_low, 1, 1, 3, m_low + 1).doit()
    assert abs(float(cg**2) - weight) < 1e-12
g_low, g_high = 3 / 2, 4 / 3
shifts = g_high * (m_values + 1) - g_low * m_values
assert np.allclose(shifts, 4 / 3 - m_values / 6)
bohr_GHz = sc.physical_constants["Bohr magneton in Hz/T"][0] / 1e9


def magnetic_width(field):
    d = shifts * bohr_GHz * field

    def profile(x):
        return sum(w * (gaussian(x - a) + gaussian(x + a))
                   for w, a in zip(weights, d))

    return full_width(profile)


mean_square = np.sum(weights * shifts**2) / np.sum(weights)
weak_field = np.sqrt(
    D_GHz**2 + 8 * LN2 * mean_square * (bohr_GHz * 0.001)**2)
extra_numeric = magnetic_width(0.001) - D_GHz
assert abs(extra_numeric / (weak_field - D_GHz) - 1) < 0.02
assert abs(magnetic_width(0.0) / D_GHz - 1) < 1e-8

# Equal absorber columns at two temperatures (areas equal)
hot = 400.0
s_hot = sigma * np.sqrt(hot / temperature)
mixed = full_width(lambda x: gaussian(x) / sigma
                   + gaussian(x, s_hot) / s_hot)

# Largest recoil from an exciting electron (energies rough)
electron_eV, loss_eV = 20.0, 11.55
v_in = np.sqrt(2 * electron_eV * sc.e / sc.m_e)
v_out = np.sqrt(2 * (electron_eV - loss_eV) * sc.e / sc.m_e)
kick = sc.m_e * (v_in + v_out) / mass
recoil_width = D_GHz * np.sqrt(1 + (kick / sv)**2)

# Mean free path with a rough hard-sphere diameter
diameter = 0.36e-9
density = pressure / (sc.k * temperature)
free_path = 1 / (np.sqrt(2) * np.pi * diameter**2 * density)
free_path_600 = free_path * 600 / temperature
reduced_wave = wavelength / (2 * np.pi)
assert free_path > 1000 * reduced_wave

air_index = 1.00027
vacuum_width = doppler_width(temperature, lam=wavelength*air_index)
light_width = doppler_width(temperature, m=35.9675*sc.atomic_mass)
slit_pm = 10.0
slit_GHz = sc.c * slit_pm * 1e-12 / wavelength**2 / 1e9


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("wavelength", wavelength * 1e9, "nm")
show("gas temperature", temperature, "K")
show("argon-40 mass", mass / sc.atomic_mass, "u", 6)
show("argon-40 mass in SI", mass, "kg", 5)
show("kT", sc.k * temperature, "J", 5)
show("rms velocity along beam", sv, "m/s", 5)
show("full width in velocity", D * wavelength, "m/s", 5)
show("line frequency", sc.c / wavelength / 1e12, "THz", 6)
show("Doppler full width, formula", D_GHz, "GHz", 5)
show("Doppler full width, quadrature", D_speeds / 1e9, "GHz", 5)
show("width in wavelength", wavelength**2*D/sc.c*1e12, "pm")
show("standard deviation of line", sigma, "GHz")
show("T for width 0.72 GHz", temperature_from_width(0.72e9), "K")
show("width at 600 K", doppler_width(600.0) / 1e9, "GHz")
show("assumed width error", width_error, "GHz")
show("T error, exact inversion", T_error, "K")
show("T error, linear rule", T_linear, "K")
show("pressure (rough)", pressure_mTorr, "mTorr")
show("decay rate (rough)", decay_rate, "1/s")
show("natural full width", natural_MHz, "MHz", 3)
show("pressure coefficient (rough)", pressure_coefficient,
     "MHz/Torr")
show("collision full width", collision_MHz, "MHz", 2)
show("Voigt full width", voigt, "GHz")
show("Voigt width, saturation parameter 1", saturated, "GHz")
show("peak optical depth", tau, "(no unit)")
show("width of absorbed fraction", thick, "GHz")
show("T misread from absorbed fraction",
     temperature_from_width(thick * 1e9), "K", 3)
show("Bohr magneton over h", bohr_GHz, "GHz/T")
for field_mT in (1.0, 10.0, 30.0):
    w = magnetic_width(field_mT / 1000)
    show(f"width in {field_mT:.0f} mT", w, "GHz")
    show(f"T misread in {field_mT:.0f} mT",
         temperature_from_width(w * 1e9), "K")
show("second temperature on beam", hot, "K")
show("width, equal columns at both T", mixed, "GHz")
show("T read from mixed columns",
     temperature_from_width(mixed * 1e9), "K")
show("electron energy (rough)", electron_eV, "eV")
show("excitation energy (rough)", loss_eV, "eV")
show("largest electron recoil", kick, "m/s", 3)
show("width with that recoil in quadrature", recoil_width,
     "GHz", 3)
show("gas density", density, "1/m3", 3)
show("atomic diameter (rough)", diameter * 1e9, "nm", 2)
show("mean free path at 300 K", free_path * 100, "cm", 2)
show("mean free path at 600 K", free_path_600 * 100, "cm", 2)
show("wavelength over 2 pi", reduced_wave * 1e6, "um", 2)
show("air refractive index (rough)", air_index, "(no unit)", 6)
show("width if 811.5 nm is in air", vacuum_width/1e9, "GHz", 5)
show("argon-36 Doppler width", light_width / 1e9, "GHz")
show("spectrometer resolution (rough)", slit_pm, "pm")
show("same resolution in frequency", slit_GHz, "GHz", 3)
print("tests ok")
```

Running it gives:

```
wavelength: 811.5 nm
gas temperature: 300 K
argon-40 mass: 39.9624 u
argon-40 mass in SI: 6.6359e-26 kg
kT: 4.1419e-21 J
rms velocity along beam: 249.83 m/s
full width in velocity: 588.31 m/s
line frequency: 369.43 THz
Doppler full width, formula: 0.72497 GHz
Doppler full width, quadrature: 0.72497 GHz
width in wavelength: 1.592 pm
standard deviation of line: 0.3079 GHz
T for width 0.72 GHz: 295.9 K
width at 600 K: 1.025 GHz
assumed width error: 0.01 GHz
T error, exact inversion: 8.333 K
T error, linear rule: 8.276 K
pressure (rough): 5 mTorr
decay rate (rough): 3.3e+07 1/s
natural full width: 5.25 MHz
pressure coefficient (rough): 20 MHz/Torr
collision full width: 0.1 MHz
Voigt full width: 0.7278 GHz
Voigt width, saturation parameter 1: 0.729 GHz
peak optical depth: 0.5 (no unit)
width of absorbed fraction: 0.791 GHz
T misread from absorbed fraction: 357 K
Bohr magneton over h: 14 GHz/T
width in 1 mT: 0.726 GHz
T misread in 1 mT: 300.9 K
width in 10 mT: 0.8444 GHz
T misread in 10 mT: 406.9 K
width in 30 mT: 1.72 GHz
T misread in 30 mT: 1689 K
second temperature on beam: 400 K
width, equal columns at both T: 0.7738 GHz
T read from mixed columns: 341.8 K
electron energy (rough): 20 eV
excitation energy (rough): 11.55 eV
largest electron recoil: 60.1 m/s
width with that recoil in quadrature: 0.746 GHz
gas density: 1.61e+20 1/m3
atomic diameter (rough): 0.36 nm
mean free path at 300 K: 1.1 cm
mean free path at 600 K: 2.2 cm
wavelength over 2 pi: 0.13 um
air refractive index (rough): 1.00027 (no unit)
width if 811.5 nm is in air: 0.72478 GHz
argon-36 Doppler width: 0.7642 GHz
spectrometer resolution (rough): 10 pm
same resolution in frequency: 4.55 GHz
tests ok
```
